# A bounded, conservative scheme for hydrogen drift and pairing in silicon: a program that tests the result

```python
"""
Result under test: an implicit Scharfetter-Gummel scheme for protons that drift,
diffuse and pair reversibly with acceptors in a depletion layer keeps
free >= 0 and 0 <= paired <= N, and conserves their sum, for any time step
in exact arithmetic; rounding can make the sum drift at extremely large steps.
free   : density of mobile protons          paired : density of neutral pairs
N      : total acceptor density             phi    : electrostatic potential
D, mu  : proton diffusivity and mobility    VT     : thermal voltage
k_cap  : pairing coefficient                nu     : pair dissociation rate
r_c    : Coulomb capture radius             coul   : e/(eps0 eps_r)
Internal units: nm, V, s; densities in nm^-3.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import iv

# Inputs: rough typical values for hydrogen in boron-doped silicon
T = 373.0
eps_r = 11.7
N_cm = 1e16
D0_cm, E_mig = 1e-2, 0.50
nu_try, E_dis = 3e14, 1.30
psi_s = 5.5
length = 2000.0
fill0, depth0, blur0 = 0.6, 300.0, 20.0
snap_times = (0, 600, 1800, 3600, 7200)

VT = sc.k * T / sc.e
coul = sc.e / (sc.epsilon_0 * eps_r) * 1e9
N = N_cm * 1e-21
D = D0_cm * np.exp(-E_mig / VT) * 1e14
mu = D / VT
r_c = coul / (4 * np.pi * VT)
k_cap = 4 * np.pi * D * r_c
nu = nu_try * np.exp(-E_dis / VT)


def bernoulli(z):
    z = np.asarray(z, dtype=float)
    small = np.abs(z) < 1e-6
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2, safe / np.expm1(np.minimum(safe, 700.0)))


def transport_step(free_old, paired_old, phi, dt, dx, diff, vt, k, rate):
    """One implicit step at given potential, blocking ends."""
    a = np.diff(phi) / vt
    right = dt * diff / dx**2 * bernoulli(a)
    left = dt * diff / dx**2 * bernoulli(-a)
    diag = np.ones(len(phi))
    diag[:-1] += right
    diag[1:] += left
    band = np.zeros((3, len(phi)))
    band[0, 1:] = -left
    band[2, :-1] = -right
    h = np.zeros(len(phi))
    for _ in range(60):
        den = 1 + dt * (rate + k * h)
        pair = (paired_old + dt * k * N * h) / den
        slope = dt * k * (N * (1 + dt * rate) - paired_old) / den**2
        res = diag * h + pair - free_old - paired_old
        res[:-1] -= left * h[1:]
        res[1:] -= right * h[:-1]
        band[1] = diag + slope
        change = solve_banded((1, 1), band, -res)
        h = h + change
        if np.max(np.abs(change)) <= 1e-11 * np.max(np.abs(h)):
            break
    # last solve has only non-negative data, so rounding cannot flip a sign
    den = 1 + dt * (rate + k * h)
    band[1] = diag + dt * k * (N - paired_old) / den
    h = solve_banded((1, 1), band, free_old + dt * rate * paired_old / den)
    pair = (paired_old + dt * k * N * h) / (1 + dt * (rate + k * h))
    return h, pair


def poisson(free, paired, psi, phi, dx):
    """Newton solution; also returns the most negative update met."""
    n = len(free)
    diag = np.full(n, 2.0)
    diag[0], diag[-1] = 3.0, 1.0
    diag /= dx**2
    band = np.zeros((3, n))
    band[0, 1:] = band[2, :-1] = -1 / dx**2
    lowest = 0.0
    for _ in range(300):
        holes = N * np.exp(-phi / VT)
        res = diag * phi - coul * (holes + free + paired - N)
        res[:-1] -= phi[1:] / dx**2
        res[1:] -= phi[:-1] / dx**2
        res[0] -= 2 * psi / dx**2
        band[1] = diag + coul * holes / VT
        change = solve_banded((1, 1), band, -res)
        phi = phi + change
        lowest = min(lowest, change.min())
        if np.max(np.abs(change)) < 1e-8:
            return phi, lowest
    raise AssertionError("Poisson iteration did not converge")


def electrical_width(free, paired, dx):
    """Inverse of d(surface field)/d(band bending), in nm."""
    fields = []
    for psi in (psi_s - 0.01, psi_s + 0.01):
        phi, _ = poisson(free, paired, psi, np.zeros(len(free)), dx)
        fields.append((psi - phi[0]) / (dx / 2))
    return 0.02 / (fields[1] - fields[0])


def onsager(field):
    z = np.sqrt(8 * r_c * np.abs(field) / (2 * VT)) + 1e-9
    return iv(1, z) / (z / 2)


def anneal(cells, dt, boosted=False, updated=True):
    dx = length / cells
    x = (np.arange(cells) + 0.5) * dx
    paired = fill0 * N / (1 + np.exp((x - depth0) / blur0))
    free = np.zeros(cells)
    phi, _ = poisson(free, paired, psi_s, np.zeros(cells), dx)
    total0 = np.sum(free + paired)
    out = dict(x=x, dx=dx, rows={}, drift=0.0, sweeps=0, hmax=0.0, field=0.0,
               dose=total0 * dx)
    steps = int(round(snap_times[-1] / dt))
    for n in range(steps + 1):
        out["field"] = max(out["field"], (psi_s - phi[0]) / (dx / 2))
        if int(round(n * dt)) in snap_times:
            total = np.sum(free + paired)
            top = np.argmax(paired)
            out["rows"][int(round(n * dt))] = (
                np.sum(x * (free + paired)) / total, paired[top] / N, x[top],
                electrical_width(free, paired, dx))
        if n == steps:
            break
        for sweep in range(1, 81):
            rate = nu * onsager(np.gradient(phi, dx)) if boosted else nu
            new_free, new_paired = transport_step(
                free, paired, phi, dt, dx, D, VT, k_cap, rate)
            if not updated:
                break
            new_phi, _ = poisson(new_free, new_paired, psi_s, phi, dx)
            shift = np.max(np.abs(new_phi - phi))
            phi = new_phi
            if shift < 1e-6:
                break
        else:
            raise AssertionError("potential iteration did not converge")
        free, paired = new_free, new_paired
        assert free.min() >= 0 and paired.min() >= 0
        assert paired.max() <= N * (1 + 1e-12)
        out["drift"] = max(out["drift"], abs(np.sum(free + paired) / total0 - 1))
        out["sweeps"] = max(out["sweeps"], sweep)
        out["hmax"] = max(out["hmax"], free.max())
    out.update(free=free, paired=paired, phi=phi)
    return out


# Test: two-node flux against direct integration of the constant-flux equation
for drop in (-4.0, 0.3, 5.0):
    h_left, h_right, gap = 2.0, 0.7, 10.0
    flux = (h_left * bernoulli(drop) - h_right * bernoulli(-drop)) / gap
    path = solve_ivp(lambda s, h: -flux - h * drop / gap, (0, gap), [h_left],
                     rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1] - h_right) < 1e-6


# Test: capture and escape around one acceptor in a uniform field (lengths in r_c)
def acceptor_in_field(b, escape, nr=100, nm=32, inner=0.12, outer=12.0):
    r = inner * (outer / inner) ** (np.arange(nr + 1) / nr)
    dm = 2.0 / nm
    m = -1 + dm * (np.arange(nm) + 0.5)
    u = -1 / r[:, None] - 2 * b * r[:, None] * m[None, :]
    idx = np.arange((nr + 1) * nm).reshape(nr + 1, nm)
    inv_gap = (1 / r[:-1] - 1 / r[1:])[:, None]
    g_rad = (2 * np.pi * dm / inv_gap * np.exp(-u[:-1])
             * bernoulli(u[1:] - u[:-1]))
    width = ((r[2:] - r[:-2]) / 2)[:, None]
    face = (1 - (m[:-1] + dm / 2) ** 2)[None, :]
    ui = u[1:-1]
    g_ang = (2 * np.pi * face * width / dm * np.exp(-ui[:, :-1])
             * bernoulli(ui[:, 1:] - ui[:, :-1]))
    i = np.concatenate([idx[:-1].ravel(), idx[1:-1, :-1].ravel()])
    j = np.concatenate([idx[1:].ravel(), idx[1:-1, 1:].ravel()])
    g = np.concatenate([g_rad.ravel(), g_ang.ravel()])
    link = coo_matrix((g, (i, j)), shape=(idx.size, idx.size)).tocsr()
    link = link + link.T
    lap = (diags(np.asarray(link.sum(axis=1)).ravel()) - link).tocsr()
    value = np.zeros(idx.size)
    if escape:
        value[idx[0]] = 1.0
    else:
        value[idx[-1]] = np.exp(u[-1])
    inside = idx[1:-1].ravel()
    rhs = -(lap @ value)[inside]
    value[inside] = spsolve(lap[inside][:, inside].tocsc(), rhs)
    if escape:
        return np.sum(g_rad[-1] * value[idx[-2]]) / (4 * np.pi)
    return np.sum(g_rad[0] * value[idx[1]]) / (4 * np.pi)


b_test = 0.5
escape_num = acceptor_in_field(b_test, True)
escape_formula = float(onsager(2 * VT * b_test / r_c))
capture_num = acceptor_in_field(b_test, False)
assert abs(escape_num / escape_formula - 1) < 0.02
assert abs(capture_num - 1) < 0.01

# Test: capture coefficient from the radial resistance integral
r_pair = 0.2


def resistance(screen):
    def f(r):
        return np.exp(-r_c / r * np.exp(-r / screen)) / r**2
    return quad(f, r_pair, 20)[0] + quad(f, 20, np.inf)[0]


k_num = 4 * np.pi * D / resistance(1e12)
assert abs(k_num / k_cap - 1) < 1e-5


# Test: survival of a drifting proton equals the ratio of fields
def acceptors(x):
    return N * (0.6 + 0.4 * np.sin(x / 150) ** 2)


def field_at(x):
    return 0.013 - coul * quad(acceptors, 0, x)[0]


hazard = quad(lambda x: k_num * acceptors(x) / (mu * field_at(x)), 100, 700)[0]
assert abs(np.exp(-hazard) / (field_at(700) / field_at(100)) - 1) < 1e-4

# Test: moment decay of dilute pairs in a uniform layer, drift-dominated
cells, width = 400, 1000.0
dx = width / cells
y = width - (np.arange(cells) + 0.5) * dx
bend = coul * N * width**2 / 2
vt_low = bend / 2e5
free, paired = np.zeros(cells), np.where(y > width / 2, 1e-8 * N, 0.0)
start = [np.sum(y**m * paired) / np.sum(paired) for m in (1, 2)]
for _ in range(100):
    free, paired = transport_step(free, paired, bend * (y / width) ** 2,
                                  0.01 / nu, dx, mu * vt_low, vt_low, k_cap, nu)
moment_ratio = [np.sum(y**m * paired) / np.sum(paired) / start[m - 1]
                for m in (1, 2)]
moment_law = [np.exp(-m / (m + 1)) for m in (1, 2)]
for got, law in zip(moment_ratio, moment_law):
    assert abs(got / law - 1) < 0.01

# Test: bounds and conservation under random potentials and time steps.
# Rounding is amplified by the largest hop number per step, hence 1e-8.
rng = np.random.default_rng(4)
stress_drift = 0.0
for dt in np.logspace(-4, 1, 24):
    phi = rng.uniform(-1, 1, 60)
    free = 0.1 * N * rng.random(60) * (rng.random(60) < 0.5)
    paired = N * rng.random(60)
    new_free, new_paired = transport_step(free, paired, phi, dt, 10.0,
                                          D, VT, k_cap, nu)
    assert new_free.min() >= 0 and new_paired.min() >= 0
    assert new_paired.max() <= N * (1 + 1e-12)
    stress_drift = max(stress_drift, abs(np.sum(new_free + new_paired)
                                         / np.sum(free + paired) - 1))
assert stress_drift < 1e-8

# Test: long-time limit at fixed potential is Boltzmann plus mass action
phi = 0.08 * np.sin(np.arange(40) / 6.0)
free, paired = np.zeros(40), np.linspace(0.5, 0.1, 40) * N
total = np.sum(paired)
for _ in range(60):
    free, paired = transport_step(free, paired, phi, 1e6, 10.0, D, VT, k_cap, nu)


def equilibrium(log_scale):
    h = nu / k_cap * np.exp(log_scale - phi / VT)
    return h, N * h / (h + nu / k_cap)


root = brentq(lambda s: sum(np.sum(v) for v in equilibrium(s)) / total - 1, -30, 30)
assert np.max(np.abs(paired - equilibrium(root)[1])) < 1e-6 * N

# Test: time stepping against an independent stiff integrator
cells, dx, t_end = 30, 10.0, 1000.0
phi = np.linspace(0.3, 0.0, cells)
u = phi / VT


def rates(t, state):
    h, p = state[:cells], state[cells:]
    flow = D / dx**2 * (h[:-1] * np.exp(u[:-1]) - h[1:] * np.exp(u[1:])) \
        * np.diff(u) / np.diff(np.exp(u))
    react = k_cap * N * h * (1 - p) - nu * p
    dh = -react
    dh[:-1] -= flow
    dh[1:] += flow
    return np.concatenate([dh, react])


begin = np.concatenate([np.zeros(cells), np.full(cells, 0.2)])
ref = solve_ivp(rates, (0, t_end), begin, method="Radau", rtol=1e-7,
                atol=1e-12).y[cells:, -1]
answers = []
for dt in (10.0, 5.0):
    free, paired = np.zeros(cells), np.full(cells, 0.2 * N)
    for _ in range(int(round(t_end / dt))):
        free, paired = transport_step(free, paired, phi, dt, dx, D, VT, k_cap, nu)
    answers.append(paired / N)
errors = [np.max(np.abs(a - ref)) for a in answers]
order_ratio = errors[0] / errors[1]
assert 1.7 < order_ratio < 2.3
assert np.max(np.abs(2 * answers[1] - answers[0] - ref)) < 1e-3

# Test: Poisson solver without hydrogen against the depletion-layer formula
none = np.zeros(200)
phi, lowest = poisson(none, none, psi_s, none, 10.0)
assert lowest > -1e-8
bare_width = electrical_width(none, none, 10.0)
assert abs(bare_width / np.sqrt(2 * (psi_s - VT) / (coul * N)) - 1) < 0.005

# Worked example and its variants
base = anneal(200, 40.0)
fine_x = anneal(400, 40.0)
fine_t = anneal(200, 20.0)
boost = anneal(200, 40.0, boosted=True)
frozen = anneal(200, 40.0, updated=False)
end = snap_times[-1]
first, last = base["rows"][0], base["rows"][end]
assert base["drift"] < 1e-10
assert last[0] > first[0] and last[3] > first[3]
assert last[0] > frozen["rows"][end][0]
assert boost["rows"][1800][0] > base["rows"][1800][0]
assert base["paired"][-1] < 1e-4 * N
for other in (fine_x, fine_t):
    assert abs(other["rows"][end][0] / last[0] - 1) < 0.02
    assert abs(other["rows"][end][3] / last[3] - 1) < 0.02

# Test: potential drop equals the first moment of charge
x, dx = base["x"], base["dx"]
phi, lowest = poisson(base["free"], base["paired"], psi_s, np.zeros(200), dx)
assert lowest > -1e-8
charge = N * np.exp(-phi / VT) + base["free"] + base["paired"] - N
assert abs(psi_s - phi[-1] + coul * np.sum(x * charge) * dx) < 1e-6

# Test: electrical width from the hydrogen first moment
edges = np.arange(201) * dx
moment = np.concatenate([[0], np.cumsum(x * base["paired"]) * dx])
edge_width = brentq(lambda w: N * w**2 / 2 - np.interp(w, edges, moment)
                    - (psi_s - VT) / coul, 100, 1900)
assert abs(edge_width / last[3] - 1) < 0.06

# Test: central differences turn negative at the example's own cell drop
cell_drop = base["field"] * dx / VT
assert cell_drop > 2
lows = []
for go_right, go_left in ((1 + cell_drop / 2, 1 - cell_drop / 2),
                          (bernoulli(-cell_drop), bernoulli(cell_drop))):
    matrix = np.eye(20)
    for c in range(19):
        matrix[c, c] += 10 * go_right
        matrix[c + 1, c] -= 10 * go_right
        matrix[c + 1, c + 1] += 10 * go_left
        matrix[c, c + 1] -= 10 * go_left
    lows.append(np.linalg.solve(matrix, np.eye(20)[10]).min())
assert lows[0] < -1e-6 and lows[1] > -1e-14

# Sizes of neglected effects; the extra inputs are rough typical values
gap_eV, tunnel_mass, break_MV = 1.1, 0.2, 0.4
life_s, v_cm, sigma_cm2 = 1e-6, 1e7, 1e-14
debye = np.sqrt(VT / (coul * N))
screen_ratio = resistance(1e12) / resistance(debye)
band_cm = 2 * (2 * np.pi * sc.m_e * sc.k * T / sc.h**2) ** 1.5 * 1e-6
n_i = band_cm * np.exp(-gap_eV / (2 * VT))
field_SI = base["field"] * 1e9
tunnel = 4 * np.sqrt(2 * tunnel_mass * sc.m_e) * (gap_eV * sc.e) ** 1.5 \
    / (3 * sc.hbar * sc.e * field_SI)
n_leak = n_i * last[3] * 1e-7 / (2 * life_s * v_cm)
neutral = sigma_cm2 * v_cm * n_leak / (k_cap * N)
life_300 = np.exp(E_dis * sc.e / (sc.k * 300)) / nu_try

print(f"temperature {T:.0f} K, thermal energy {VT:.5f} eV")
print(f"relative permittivity {eps_r}, acceptors {N_cm:.1e} cm^-3")
print(f"band bending {psi_s} V, domain {length:.0f} nm")
print(f"diffusion prefactor {D0_cm} cm2/s, barrier {E_mig:.2f} eV")
print(f"release prefactor {nu_try:.1e} 1/s, barrier {E_dis:.2f} eV")
print(f"initial filling {fill0}, depth {depth0:.0f} nm, blur {blur0:.0f} nm")
print(f"hydrogen dose {base['dose']*1e14:.3e} cm^-2")
print(f"D {D*1e-14:.3e} cm2/s, mobility {mu*1e-14:.3e} cm2/Vs")
print(f"capture radius {r_c:.3f} nm, k {k_cap*1e-21:.3e} cm3/s")
print(f"capture time at full doping {1e3/(k_cap*N):.2f} ms")
print(f"release rate {nu:.3e} 1/s, pair lifetime {1/nu:.0f} s")
print(f"mass-action density nu/k {nu/k_cap*1e21:.3e} cm^-3")
print(f"Onsager factor b=0.5: 2D {escape_num:.4f}, formula {escape_formula:.4f}")
print(f"2D capture coefficient / (4 pi D r_c) {capture_num:.4f}")
print(f"first-moment ratio {moment_ratio[0]:.4f}, law {moment_law[0]:.4f}")
print(f"second-moment ratio {moment_ratio[1]:.4f}, law {moment_law[1]:.4f}")
print(f"error ratio on halving time step {order_ratio:.3f}")
print(f"stress test: largest relative hydrogen drift {stress_drift:.1e}")
print(f"electrical width without hydrogen {bare_width:.1f} nm")
print("time s | mean depth nm | peak P/N | peak at nm | width nm | C nF/cm2")
for t, row in base["rows"].items():
    cap = sc.epsilon_0 * eps_r / (row[3] * 1e-9) * 1e5
    print(f"{t:5d} | {row[0]:.1f} | {row[1]:.4f} | {row[2]:.0f}"
          f" | {row[3]:.1f} | {cap:.3f}")
print(f"capacitance change {100*(first[3]/last[3]-1):.2f} %")
print(f"final width from hydrogen moment {edge_width:.1f} nm")
print(f"cell {dx:.0f} nm, time step 40 s, most sweeps {base['sweeps']}")
print(f"relative hydrogen drift in anneal {base['drift']:.1e}")
print(f"largest free-proton density / N {base['hmax']/N:.2e}")
for name, run in (("cell halved", fine_x), ("time step halved", fine_t)):
    row = run["rows"][end]
    print(f"{name}: depth shift {row[0]-last[0]:+.2f} nm,"
          f" width shift {row[3]-last[3]:+.2f} nm")
print(f"frozen potential: final mean depth {frozen['rows'][end][0]:.1f} nm")
print(f"largest cell drop / thermal energy {cell_drop:.2f}")
print(f"lowest density, unit spike: central {lows[0]:.3f}, SG {lows[1]:.1e}")
print(f"peak field {base['field']*10:.4f} MV/cm")
print(f"peak field / rough breakdown field {base['field']*10/break_MV:.2f}")
print(f"Onsager release factor at peak field {float(onsager(base['field'])):.3f}")
print(f"with field-assisted release: depth at 1800 s {boost['rows'][1800][0]:.1f} nm")
print(f"with field-assisted release: final depth {boost['rows'][end][0]:.1f} nm")
print(f"Debye length {debye:.1f} nm, linearly screened/bare capture {screen_ratio:.3f}")
print(f"capture radius / acceptor spacing {r_c*N**(1/3):.3f}")
print(f"band tunnelling exponent {tunnel:.0f}")
print(f"doping / band density of states {N_cm/band_cm:.1e}")
print(f"intrinsic density / doping {n_i/N_cm:.1e}")
print(f"electron capture chance per proton flight, rough upper estimate {neutral:.1e}")
print(f"release-rate factor for 0.05 eV error {np.exp(0.05/VT):.2f}")
print(f"pair lifetime at 300 K {life_300/86400:.0f} days")
print("all assertions hold")
```

Output:

```
temperature 373 K, thermal energy 0.03214 eV
relative permittivity 11.7, acceptors 1.0e+16 cm^-3
band bending 5.5 V, domain 2000 nm
diffusion prefactor 0.01 cm2/s, barrier 0.50 eV
release prefactor 3.0e+14 1/s, barrier 1.30 eV
initial filling 0.6, depth 300 nm, blur 20 nm
hydrogen dose 1.800e+11 cm^-2
D 1.755e-09 cm2/s, mobility 5.460e-08 cm2/Vs
capture radius 3.829 nm, k 8.444e-15 cm3/s
capture time at full doping 11.84 ms
release rate 8.170e-04 1/s, pair lifetime 1224 s
mass-action density nu/k 9.675e+10 cm^-3
Onsager factor b=0.5: 2D 1.5911, formula 1.5906
2D capture coefficient / (4 pi D r_c) 1.0004
first-moment ratio 0.6079, law 0.6065
second-moment ratio 0.5152, law 0.5134
error ratio on halving time step 1.997
stress test: largest relative hydrogen drift 4.4e-16
electrical width without hydrogen 840.9 nm
time s | mean depth nm | peak P/N | peak at nm | width nm | C nF/cm2
    0 | 152.2 | 0.6000 | 5 | 872.8 | 11.869
  600 | 322.3 | 0.3970 | 205 | 901.4 | 11.493
 1800 | 559.1 | 0.2920 | 855 | 931.1 | 11.126
 3600 | 767.0 | 0.4282 | 905 | 933.9 | 11.092
 7200 | 946.8 | 0.4688 | 925 | 899.0 | 11.524
capacitance change -2.91 %
final width from hydrogen moment 898.8 nm
cell 10 nm, time step 40 s, most sweeps 3
relative hydrogen drift in anneal 4.4e-16
largest free-proton density / N 8.77e-06
cell halved: depth shift +0.38 nm, width shift -0.10 nm
time step halved: depth shift +0.67 nm, width shift -0.16 nm
frozen potential: final mean depth 932.0 nm
largest cell drop / thermal energy 4.00
lowest density, unit spike: central -0.319, SG 7.8e-20
peak field 0.1287 MV/cm
peak field / rough breakdown field 0.32
Onsager release factor at peak field 1.989
with field-assisted release: depth at 1800 s 690.5 nm
with field-assisted release: final depth 989.6 nm
Debye length 45.6 nm, linearly screened/bare capture 0.929
capture radius / acceptor spacing 0.082
band tunnelling exponent 274
doping / band density of states 2.9e-04
intrinsic density / doping 1.3e-04
electron capture chance per proton flight, rough upper estimate 6.9e-03
release-rate factor for 0.05 eV error 4.74
pair lifetime at 300 K 266 days
all assertions hold
```
